# Tunnel splitting of one electron shared by two hydrogenic donors

## 1. Two short-range wells

Take one electron on a line with two attractive contact wells, in units where \(\hbar\), the mass and the well strength are 1:

\[
H=-\tfrac12\frac{d^2}{dx^2}-\delta(x+\tfrac R2)-\delta(x-\tfrac R2).
\]

A single well binds \(e^{-|x|}\) at energy \(-1/2\). For two wells the even (+) and odd (−) states are \(e^{-\kappa|x+R/2|}\pm e^{-\kappa|x-R/2|}\), with \(E=-\kappa^2/2\); the odd one is bound only for \(R>1\). At a well the slope jumps by \(-2\kappa\), and the contact term requires a jump of \(-2\psi=-2(1\pm e^{-\kappa R})\). Hence

\[
\kappa=1\pm e^{-\kappa R}\simeq1\pm e^{-R},\qquad
E_\pm\simeq-\tfrac12\mp e^{-R},\qquad
E_--E_+\simeq 2e^{-R}.
\]

Mixing the two single-well orbitals gives the same leading result. Their coupling through one well is \(K=e^{-R}\), the shift of one orbital by the other well is \(J=e^{-2R}\), and the splitting is \(2K\) to leading order. Between the wells there is no force, so the tail of each orbital is already correct.

Two donors differ in one respect: the Coulomb attraction of the second donor acts along the whole tunnelling path. It changes the tail by a factor that stays finite as \(R\to\infty\), and this factor sets the prefactor of the splitting.

## 2. Model, units and statement

Two identical donors a and b sit at \(z=-R/2\) and \(z=+R/2\) in a host with one isotropic parabolic band of mass \(m\) (in electron masses) and static relative permittivity \(\varepsilon\). Lengths are measured in \(a^*=(\varepsilon/m)a_0\) and energies in \(\mathrm{Ha}^*=(m/\varepsilon^2)\,\mathrm{Ha}\), where \(a_0\) and Ha are the Bohr radius and the hartree. Then

\[
H=-\tfrac12\nabla^2-\frac1{r_a}-\frac1{r_b}.
\]

The repulsion of the donor cores is the same for every electronic state and drops out of the splitting. An isolated donor has \(\varphi=e^{-r}/\sqrt\pi\) and energy \(-1/2\).

Let \(\psi_g\) and \(\psi_u\) be the real, normalized lowest states even and odd under \(z\to-z\), with energies \(E_g<E_u\). The result is

\[
\boxed{\;\Delta=E_u-E_g=4R\,e^{-R-1}\left[1+O(1/R)\right]\;}
\]

This is the leading term at large \(R\). At \(R\to0\) the two centres merge into one of charge 2. Then \(E_g\to-2\), while \(E_u\) goes to the 2p level at \(-1/2\), so the true gap tends to \(3/2\) whereas the formula tends to zero.

## 3. The splitting as a flux through the midplane

Choose signs so that both states are positive near a, and define

\[
\psi_a=\frac{\psi_g+\psi_u}{\sqrt2},\qquad
\psi_b=\frac{\psi_g-\psi_u}{\sqrt2}.
\]

These are localized at a and b. Multiply \(H\psi_u=E_u\psi_u\) by \(\psi_g\), multiply \(H\psi_g=E_g\psi_g\) by \(\psi_u\), and subtract. The potentials cancel:

\[
\Delta\,\psi_g\psi_u=-\tfrac12\nabla\!\cdot\!\left(\psi_g\nabla\psi_u-\psi_u\nabla\psi_g\right).
\]

Integrate over the half-space \(z<0\), called L, whose outward normal is \(+z\). The cusp at the donor adds nothing, because the flux through a shrinking sphere vanishes. On the midplane \(\psi_u=0\) by symmetry, so

\[
\Delta\int_L\psi_g\psi_u\,dV=-\tfrac12\int_{z=0}\psi_g\,\partial_z\psi_u\,dS .
\]

There \(\psi_g=\sqrt2\,\psi_a\). Also \(\partial_z\psi_g=0\), so \(\partial_z\psi_u=\sqrt2\,\partial_z\psi_a\). The right side is therefore \(-\int\psi_a\partial_z\psi_a\,dS\). On the left, \(\psi_g\psi_u=(\psi_a^2-\psi_b^2)/2\), whose integral over L tends to \(1/2\) as the states separate. Thus

\[
\Delta\simeq-2\int_{z=0}\psi_a\,\partial_z\psi_a\,dS. \tag{1}
\]

First insert the undistorted orbital \(\varphi_a\). Since \(\partial_z r_a=(R/2)/r_a\) on the midplane,

\[
-2\varphi_a\partial_z\varphi_a=\frac{R}{\pi r_a}e^{-2r_a}.
\]

With \(\rho\) the distance from the axis, \(r_a^2=\rho^2+R^2/4\), so \(\rho\,d\rho=r_a\,dr_a\) and

\[
\Delta_{\rm bare}=2\pi\int_{R/2}^{\infty}\frac{R}{\pi}e^{-2r}\,dr=R\,e^{-R}.
\]

The exponent and the power of \(R\) are right. What remains is the distortion of the tail.

## 4. How the second donor changes the tail

Write \(\psi_a=A\varphi_a\), with \(A\to1\) close to donor a. From the definitions,

\[
H\psi_a=\bar E\psi_a-\tfrac{\Delta}{2}\psi_b,\qquad \bar E=\tfrac12(E_g+E_u).
\]

Up to the midplane \(\psi_b\) does not exceed \(\psi_a\), and \(\Delta\) is exponentially small, so the last term can be dropped there.

To leading order \(\bar E=-\tfrac12-1/R\), because the second donor adds the potential \(-1/R\) at the first. The linear and quadrupole parts of that potential average to zero in a 1s state. The next shift is the polarization energy, of order \(R^{-4}\), and over a path of length \(R\) it changes \(\ln A\) by \(O(R^{-3})\) only.

Now use \(\nabla\varphi_a=-\varphi_a\hat r_a\) and \(\nabla^2\varphi_a=(1-2/r_a)\varphi_a\):

\[
\nabla^2(A\varphi_a)=\varphi_a\left[\nabla^2A-2\,\partial_{r_a}A+\left(1-\frac2{r_a}\right)A\right].
\]

Insert this in \(H\psi_a=\bar E\psi_a\) and divide by \(\varphi_a\):

\[
-\tfrac12\nabla^2A+\partial_{r_a}A-\tfrac12A+\frac A{r_a}-\frac A{r_a}-\frac A{r_b}
=-\tfrac12A-\frac AR .
\]

The terms in \(1/r_a\) and \(1/2\) cancel, leaving

\[
\frac{\partial A}{\partial r_a}=\left(\frac1{r_b}-\frac1R\right)A+\tfrac12\nabla^2A. \tag{2}
\]

\(A\) varies on the scale \(R\), so \(\nabla^2A\sim A/R^2\). Integrated over a path of length \(R\), this changes \(\ln A\) by \(O(1/R)\) and is dropped. On the axis \(r_b=R-r_a\), and with \(u=r_a/R\),

\[
\ln A=\int_0^{r_a}\left(\frac1{R-r}-\frac1R\right)dr=-\ln(1-u)-u,
\qquad A(u)=\frac{e^{-u}}{1-u}. \tag{3}
\]

The factor \(1/(1-u)\) comes from the attraction of donor b, which lowers the barrier. The factor \(e^{-u}\) comes from the deeper level, which makes the tail decay faster. At the midplane

\[
A(\tfrac12)=\frac{2}{\sqrt e},\qquad A^2=\frac4e .
\]

The axial value serves for the whole surface integral. On the midplane \(2r_a\simeq R+2\rho^2/R\), so the flux is confined to \(\rho\sim\sqrt R\). A ray to such a point makes an angle \(\theta\sim\rho/R\) with the axis. This changes \(r_b\) by about \(R\theta^2\), \(1/r_b\) by about \(\theta^2/R\), and \(\ln A\) by about \(\theta^2\sim1/R\). The derivative \(\partial_zA\sim A/R\) is also smaller than \(A\) by \(1/R\). Equation (1) therefore gives

\[
\Delta\simeq A^2(\tfrac12)\,\Delta_{\rm bare}=\frac4e\,R\,e^{-R}=4R\,e^{-R-1}.
\]

The tunnelling picture needs the level to lie below the top of the barrier at the midpoint, where the potential is \(-4/R\):

\[
-\tfrac12-\frac1R<-\frac4R\quad\Longleftrightarrow\quad R>6 .
\]

This is a condition for the picture to make sense; it does not bound the error.

## 5. What orbital mixing gives

Take \(\varphi_a\pm\varphi_b\) as trial states and define

\[
S=\langle\varphi_a|\varphi_b\rangle,\quad
J=\langle\varphi_a|\tfrac1{r_b}|\varphi_a\rangle,\quad
K=\langle\varphi_a|\tfrac1{r_a}|\varphi_b\rangle .
\]

Because \(\varphi_a\) and \(\varphi_b\) solve their own one-donor problems, \(H_{aa}=-\tfrac12-J\) and \(H_{ab}=-\tfrac12S-K\). Hence

\[
E_\pm=\frac{H_{aa}\pm H_{ab}}{1\pm S}=-\tfrac12-\frac{J\pm K}{1\pm S},
\]

\[
\Delta_{\rm mix}=\frac{(J+K)(1-S)-(J-K)(1+S)}{1-S^2}=\frac{2(K-JS)}{1-S^2}. \tag{4}
\]

For \(S\) and \(K\) use \(\xi=(r_a+r_b)/R\) and \(\eta=(r_a-r_b)/R\), with \(dV=(R^3/8)(\xi^2-\eta^2)\,d\xi\,d\eta\,d\phi\):

\[
S=\frac{R^3}{4}\int_1^\infty e^{-R\xi}\left(2\xi^2-\tfrac23\right)d\xi
=e^{-R}\left(1+R+\frac{R^2}{3}\right),
\]

\[
K=\frac{R^2}{2}\int_1^\infty\!\!\int_{-1}^{1}e^{-R\xi}(\xi-\eta)\,d\eta\,d\xi
=R^2\int_1^\infty\xi e^{-R\xi}\,d\xi=e^{-R}(1+R).
\]

\(J\) is the potential of a spherical cloud, from the charge inside and outside radius \(R\):

\[
J=\frac1R\int_0^R4r^2e^{-2r}dr+\int_R^\infty4re^{-2r}dr
=\frac1R-e^{-2R}\left(1+\frac1R\right).
\]

At large \(R\), \(J\to1/R\) and \(S^2\to0\), so

\[
\Delta_{\rm mix}\simeq2e^{-R}\left(1+R-\frac1R-1-\frac R3\right)
=e^{-R}\left(\frac{4R}{3}-\frac2R\right).
\]

The prefactor is \(4/3\) instead of \(4/e\), too small by the ratio \(e/3=0.906\). An estimate proportional to \(S\) alone is worse, since it grows as \(R^2e^{-R}\).

The same undistorted orbital gives prefactor 1 in the surface formula and \(4/3\) here. The two expressions agree for true eigenstates, and \(\varphi_a\pm\varphi_b\) are not eigenstates.

## 6. Where the missing factor sits

The exact splitting can be put in a form close to orbital mixing. Let \(h_b=-\tfrac12\nabla^2-1/r_b\), so that \(h_b\varphi_b=-\tfrac12\varphi_b\) and \(H=h_b-1/r_a\). Evaluate \(\langle\varphi_b|H|\psi_a\rangle\) in two ways, with \(H\) acting to the right and with \(h_b\) acting to the left:

\[
\bar E\langle\varphi_b|\psi_a\rangle-\tfrac\Delta2\langle\varphi_b|\psi_b\rangle
=-\tfrac12\langle\varphi_b|\psi_a\rangle-\langle\varphi_b|\tfrac1{r_a}|\psi_a\rangle .
\]

Rearranged, this is an exact relation:

\[
\Delta\,\langle\varphi_b|\psi_b\rangle
=2\left\langle\varphi_b\left|\frac1{r_a}+\bar E+\frac12\right|\psi_a\right\rangle. \tag{5}
\]

At large \(R\), \(\langle\varphi_b|\psi_b\rangle\to1\) and \(\bar E+\tfrac12\to-1/R\). Set \(\psi_a=A\varphi_a\) and let \(s\) be the distance from a along the axis. Near the axis

\[
r_a+r_b\simeq s+\frac{\rho^2}{2s}+(R-s)+\frac{\rho^2}{2(R-s)}
=R+\frac{R\rho^2}{2s(R-s)} .
\]

The transverse integral is Gaussian:

\[
\frac1\pi\int_0^\infty2\pi\rho\,e^{-(r_a+r_b)}d\rho=\frac{2s(R-s)}{R}e^{-R}.
\]

Since \(\dfrac1s-\dfrac1R=\dfrac{R-s}{sR}\), equation (5) becomes

\[
\Delta\simeq\frac{4e^{-R}}{R^2}\int_0^R(R-s)^2A\,ds
=4R\,e^{-R}\int_0^1(1-u)^2A(u)\,du. \tag{6}
\]

With undistorted tails, \(A=1\), the integral is \(1/3\), which is the orbital-mixing result. With equation (3) it is

\[
\int_0^1(1-u)e^{-u}\,du=\left[u\,e^{-u}\right]_0^1=\frac1e .
\]

Orbital mixing thus fails because it freezes the tails. It does include the direct Coulomb shift, through \(J\). The exponential in \(\varphi_a\varphi_b\) is \(e^{-R}\) all along the axis, so the integral collects contributions from the whole path, and the distortion counts at each point of it.

Section 4 dropped the term \(-\tfrac\Delta2\psi_b\) only up to the midplane, while equation (6) uses \(A\) on the whole path. Beyond the midplane, \(\psi_b\sim e^{-r_b}\), \(\psi_a\sim(R/r_b)\,e^{-(R-r_b)}\) and \(\Delta\sim R\,e^{-R}\), up to constant factors. The ratio \(\Delta\psi_b/\psi_a\) is then of order \(r_be^{-2r_b}\), which is negligible until \(r_b\) is of order 1.

Closer to donor b another effect enters. Because \(\psi_a\) is orthogonal to \(\psi_b\), it contains a negative part of order \(R^2e^{-R}\,e^{-r_b}\) there. Relative to the tail this part is of order \(R\,r_be^{-2r_b}\), so equation (3) fails within a distance of b that grows slowly, like \(\ln R\).

This does not change the leading result. The negative part is nearly spherical about b, and the average of \(1/r_a-1/R\) over a spherical cloud at b vanishes up to exponentially small terms. The rest of the integrand in equation (6) is at most of order \((\ln R)/R\) over a width of the same order, so the region contributes at most \(O[(\ln R)^2/R^2]\).

## 7. Numerical solution of the model

The two-centre equation separates. With \(\psi=X(\xi)Y(\eta)\), \(p^2=-ER^2/2\) and separation constant \(\lambda\),

\[
\left[\partial_\xi(\xi^2-1)\partial_\xi+2R\xi-p^2\xi^2\right]X=\lambda X,
\]
\[
\left[\partial_\eta(1-\eta^2)\partial_\eta+p^2\eta^2\right]Y=-\lambda Y .
\]

The energy is fixed by requiring the same \(\lambda\) in both; even and odd \(Y\) give \(E_g\) and \(E_u\). At \(R=14\), 16, 18 and 20 the ratio of the numerical gap to \(4Re^{-R-1}\) is 1.0184, 1.0182, 1.0175 and 1.0168. A cubic in \(1/R\) through these four values extrapolates to 1.0004. The same extrapolation gives tail factors \(A\) of 1.0385 at \(u=1/4\) and 1.2161 at \(u=1/2\), against 1.0384 and 1.2131 from equation (3). The half-space of donor a supplies 0.8241 of the integral in equation (5), against 0.8244 from equation (6).

The fitted coefficient of \(1/R\) in the gap ratio is about 0.48. At \(R=7.85\) that term alone would be 6 %, yet the ratio found there is only 1.0025. Higher terms therefore cancel most of it, and the close agreement at this separation should not be read as fast convergence.

At \(R=20\) the gap is \(6.2\times10^{-8}\) effective hartree. A code that subtracts two total energies needs the difference of their errors to be well below this. The surface relation of Section 3, before its large-\(R\) approximation, avoids the subtraction, but it needs wavefunctions that are accurate at the midplane.

## 8. A donor pair in GaAs

The lowest conduction-band minimum of GaAs is single and nearly isotropic, which suits the model. Take as model inputs \(m=0.067\) and \(\varepsilon=12.9\), chosen to represent this material roughly. They give \(a^*=10.19\) nm, \(\mathrm{Ha}^*=10.96\) meV and a donor binding energy of 5.48 meV. For donors 80 nm apart,

\[
R=\frac{80}{10.19}=7.85,\qquad
\Delta\simeq4(7.852)\,e^{-8.852}\,(10.956\ \text{meV})=49.2\ \mu\text{eV}.
\]

The numerical solution of the same model gives 49.4 μeV, or 0.57 K. Orbital mixing gives 43.5 μeV, 12 % below the numerical value, and the bare surface formula gives 33.5 μeV, 32 % below it. The mean level, −6.88 meV, lies under the midpoint barrier at −5.58 meV. With the material values held fixed, the numerical gap falls to 8.8 μeV at 100 nm and 1.5 μeV at 120 nm.

**Detuning.** In the basis \((\psi_a,\psi_b)\) the diagonal elements are \(\bar E\) and the off-diagonal element is \((E_g-E_u)/2=-\Delta/2\). The tunnelling amplitude in a two-site model is thus half the splitting. If an outside potential separates the site energies by \(\delta\),

\[
H_2=\bar E+\tfrac12\begin{pmatrix}\delta&-\Delta\\-\Delta&-\delta\end{pmatrix},
\qquad \text{gap}=\sqrt{\Delta^2+\delta^2}.
\]

This assumes that \(\delta\) is small against the spacing to the next level of the pair, about 3.6 meV here (4.1 meV for an isolated donor), and that \(\Delta\) itself is unchanged. A field \(F\) along the axis gives \(\delta\simeq eFd\), where \(d\) is the spacing in ordinary units, and \(\delta=\Delta\) already at about 6 V/cm. The centres of charge of the two states are about 2 % closer together than the donors, which raises this field by the same fraction. In n-type GaAs at low temperature, fields of a few V/cm can also start impact ionization of donors if free carriers are present; the model leaves this out. A single charge on the axis, at distance \(D\) from the pair's centre, gives

\[
\delta=\mathrm{Ha}^*a^*\left(\frac1{D-d/2}-\frac1{D+d/2}\right),
\]

which equals \(\Delta\) at \(D\) of about 430 nm.

**Comparison with real material.** The model binding energy is close to that of real shallow donors in GaAs, roughly 6 meV. One assumption is easily broken: that nothing but the two donors acts on the electron. A background of \(10^{14}\ \text{cm}^{-3}\) charged impurities, a rough figure for quite pure material, has a typical spacing of roughly 200 nm. One such charge on the axis, at about that distance from the pair's centre, detunes the sites by roughly 200 μeV and makes the gap about four times larger, with the electron mostly on one donor. A charge on the midplane causes no detuning, so the effect depends on the arrangement. A single charge understates a whole background: for randomly placed, uncorrelated and unscreened charges of both signs at this density, the median detuning is about 450 μeV, the median gap is about nine times \(\Delta\), and only about 6 % of arrangements detune the sites by less than \(\Delta\). Observing the symmetric splitting would require compensating such offsets to well below 49 μeV.

**Smaller corrections.** The following changes are relative to the 80 nm gap.

- Raising the mass by 0.001, with \(\varepsilon\) and the spacing fixed, lowers the gap by about 8 %, mainly because \(a^*\) enters the exponent.
- Lowering \(\varepsilon\) from 12.9 to 12.6, with the mass and the spacing fixed, lowers the gap by about 11 %. The digits quoted above therefore belong to the model inputs and are not a prediction for a real sample.
- A central-cell shift that deepens both donors by a rough 0.1 meV lowers it by about 7 %, counting only the faster decay of the tail.
- Nonparabolicity, with a band gap of roughly 1.5 eV, changes both the decay of the tail and the donor level. Using the isolated binding energy along the whole path suggests that slower decay raises the gap by about 1 %, but at this spacing the barrier is much lower than that near the midpoint, so this estimate is not reliable even in sign. The kinetic correction also deepens the donor level, which lowers the gap by several per cent and outweighs the change in decay. Other band-mixing terms of the same order are not counted, so the total is left open.

**Temperature.** In thermal equilibrium the upper state of the doublet holds a fraction \(1/(1+e^{\Delta/k_BT})\) of the doublet population. This is 0.3 % at 0.1 K and 47 % at 4.2 K. At the higher temperature the two states are almost equally filled, although the splitting in the model is the same.

**Other hosts.** In silicon the donor state combines several anisotropic valleys. Their different Bloch wavevectors bring interference between valley contributions, and the decay length depends on direction. The formula for \(\Delta\) then needs a multivalley treatment; adjusting \(a^*\) alone does not supply it.

Enlarging the basis of the numerical solution shifts the 80 nm gap by far less than the last digit quoted.

## Computed results

```
MODEL, effective atomic units
R | numerical gap | gap/asymptotic | LCAO/gap
14 | 1.74459e-05 | 1.01841 | 0.88290
16 | 2.69771e-06 | 1.01817 | 0.88471
18 | 4.10478e-07 | 1.01754 | 0.88635
20 | 6.16776e-08 | 1.01677 | 0.88781
gap/asymptotic, limit R->infinity: 1.0004
fitted coefficient of 1/R in that ratio: 0.48
prefactor of R exp(-R), formula 4/e: 1.47152
prefactor of R exp(-R), LCAO limit: 1.33333
LCAO/true prefactor, e/3: 0.90609
axial integral, bare and true: 0.33333, 0.36788
A at ra/R=0.25: limit 1.0385, formula 1.0384
A at ra/R=0.5: limit 1.2161, formula 1.2131
share of integral from half near a: limit 0.8241, formula 0.8244
GaAs PAIR, effective-mass model
inputs: mass 0.067 m_e, relative permittivity 12.9
effective Bohr radius: 10.189 nm
effective hartree: 10.956 meV; binding 5.478 meV
d (nm) | R | gaps (ueV): numerical, asymptotic, LCAO, bare surface
80 | 7.852 | 49.369, 49.244, 43.540, 33.465
100 | 9.815 | 8.764, 8.645, 7.711, 5.875
120 | 11.778 | 1.482, 1.457, 1.306, 0.990
FOR THE 80 nm PAIR
basis 20x25 -> 26x31 (g), 20x24 -> 26x30 (u): shift 2.4e-12 ueV
gap as temperature: 0.573 K
mean level: -6.880 meV; midpoint barrier: -5.581 meV
isolated-donor 1s to n=2 spacing: 4.108 meV
axial field with detuning equal to gap: 6.17 V/cm
axial charge detunes by one gap at 427 nm from centre
background 1e+14 cm^-3: typical spacing 215 nm
axial charge there: detuning 199.3 ueV, total gap 205.3 ueV
upper-state share of the doublet at 0.1 K: 0.0032
upper-state share of the doublet at 4.2 K: 0.4660
central-cell shift 0.1 meV, tail only: -6.9 % of gap
nonparabolicity (band gap 1.52 eV), tail only: 1.2 % of gap
mass raised by 0.001 m_e: -8.4 % of gap
```
